# Self-interaction error and exact exchange in the H + H₂ barrier: verification in Python

```python
# Collinear H + H2 barrier B(a) = E_H3 - E_H2 - E_H for E_a = E_PBE + a*X, X = Ex_HF - Ex_PBE.
# Tested: dE/da = X at self-consistent orbitals; E(a) concave, E'' = -2 g.A^-1.g (g: occupied-
# virtual block of -K - vx_PBE, A: coupled-perturbed matrix); B rises nearly linearly; the PBE
# barrier is too low and tied to the self-interaction S[n] = J[n] + Ex_PBE[n,0] of
# divided or elongated one-electron densities (fractional H, stretched H2+, beta electron of H3,
# Perdew-Zunger SIC);
# PBE flattens the barrier top along d, where the H3 bond lengths are R+d and R-d.
# Hartree atomic units; D spin density matrices, J Coulomb self-energy, q electron fraction.
import numpy as np, sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, dft, fci, ao2mo, lib
from pyscf.scf import _response_functions
scf.hf.MUTE_CHKFILE = True
KCAL = constants.physical_constants['Hartree energy'][0]*constants.N_A/(1000*constants.calorie)
BIG, SMALL = 'cc-pvtz', 'def2-tzvp'

class System:
    def __init__(self, zs, basis, level=None, charge=0):
        self.mol = gto.M(atom=[('H', (0, 0, z)) for z in zs], unit='Bohr', basis=basis,
                         charge=charge, spin=(len(zs)-charge) % 2, verbose=0)
        self.eri = self.mol.intor('int2e', aosym='s8')
        if level is not None:
            self.grids = dft.gen_grid.Grids(self.mol)
            self.grids.level = level
            self.grids.build(with_non0tab=True)
        self.ao = None
    def solver(self, xc):
        mf = dft.UKS(self.mol)
        mf.xc, mf.grids, mf._eri = xc, self.grids, self.eri
        mf.conv_tol, mf.conv_tol_grad = 1e-9, 3e-6
        return mf
    def hybrid(self, a, dm0=None, energy_only=False):
        xc = 'PBE,PBE' if a == 0 else '1.0*HF,PBE' if a == 1 else f'{a}*HF + {1-a}*PBE, PBE'
        mf = self.solver(xc)
        if energy_only:  # the energy error is quadratic in the orbital gradient
            mf.conv_tol, mf.conv_tol_grad = 1e-8, 1e-4
        mf.kernel(dm0)
        assert mf.converged
        return mf
    def rho(self, d):
        if self.ao is None:
            self.ao = dft.numint.eval_ao(self.mol, self.grids.coords, deriv=1)
        return dft.numint.eval_rho(self.mol, self.ao, np.asarray(d), xctype='GGA')
    def polarized_xc(self, xc, d):
        r = self.rho(d)
        e = dft.libxc.eval_xc(xc, np.array([r, 0*r]), spin=1, deriv=1)[0]
        return float(np.sum(self.grids.weights*e*r[0]))
    def jk(self, d):
        return scf.hf.dot_eri_dm(self.eri, np.asarray(d), hermi=1)
    def x_by_spin(self, dm):
        k = self.jk(dm)[1]
        return np.array([-0.5*np.sum(dm[s]*k[s]) - self.polarized_xc('PBE,', dm[s])
                         if np.abs(dm[s]).max() > 0 else 0.0 for s in (0, 1)])
    def orbital_sie(self, c, xc):
        d = np.outer(c, c)
        return 0.5*np.sum(d*self.jk(d)[0]) + self.polarized_xc(xc, d)
    def lowest_core(self):
        e, c = eigh(scf.hf.get_hcore(self.mol), self.mol.intor('int1e_ovlp'))
        return e[0], c[:, 0]
    def mo_integrals(self):
        mf = scf.ROHF(self.mol); mf._eri = self.eri; mf.kernel()
        c = mf.mo_coeff[:, np.argsort(-mf.mo_occ, kind='stable')]
        n = c.shape[1]
        return c.T@mf.get_hcore()@c, ao2mo.restore(1, ao2mo.incore.full(self.eri, c), n), n
    def fci_library(self):
        h, g, n = self.mo_integrals()
        cis = fci.direct_spin1.FCI(self.mol)
        return cis.kernel(h, g, n, self.mol.nelec, ecore=self.mol.energy_nuc())[0]
    def fci_three(self):  # amplitudes c[alpha, alpha, beta], antisymmetric in the alpha pair
        h, g, n = self.mo_integrals()
        w = np.ascontiguousarray(g.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
        def apply_h(v):
            c = v.reshape(n, n, n); c = 0.5*(c - c.transpose(1, 0, 2))
            half = np.tensordot(h, c, (1, 0)) + \
                (w@c.transpose(0, 2, 1).reshape(n*n, n)).reshape(n, n, n).transpose(0, 2, 1)
            return (half - half.transpose(1, 0, 2) + c@h
                    + (w@c.reshape(n*n, n)).reshape(n, n, n)).ravel()
        hd, jj, kk = np.diag(h), np.einsum('iijj->ij', g), np.einsum('ijji->ij', g)
        diag = (hd[:, None, None] + hd[None, :, None] + hd[None, None, :]
                + (jj-kk)[:, :, None] + jj[:, None, :] + jj[None, :, :]).ravel()
        x0 = np.zeros((n, n, n)); x0[0, 1, 0], x0[1, 0, 0] = 2**-0.5, -2**-0.5
        pre = lambda dx, e, x: dx/np.maximum(diag - e, 1e-2)
        e = lib.davidson(apply_h, x0.ravel(), pre, tol=1e-10, max_cycle=60, verbose=0)[0]
        return e + self.mol.energy_nuc()

def parabola(e, h):
    second = e[2] - 2*e[1] + e[0]
    return -h*(e[2]-e[0])/(2*second), -(e[2]-e[0])**2/(8*second)

def response_curvature(s, mf):
    dm = np.asarray(mf.make_rdm1())
    pert = -s.jk(dm)[1] - mf._numint.nr_uks(s.mol, s.grids, 'PBE,', dm)[2]
    co = [mf.mo_coeff[t][:, mf.mo_occ[t] > 0] for t in (0, 1)]
    cv = [mf.mo_coeff[t][:, mf.mo_occ[t] == 0] for t in (0, 1)]
    gaps = [mf.mo_energy[t][mf.mo_occ[t] == 0][:, None]
            - mf.mo_energy[t][mf.mo_occ[t] > 0][None, :] for t in (0, 1)]
    gap = np.hstack([x.ravel() for x in gaps])
    block = lambda v: np.hstack([(cv[t].T@v[t]@co[t]).ravel() for t in (0, 1)])
    vind = mf.gen_response(hermi=1)
    def apply_a(x):
        parts = np.split(x, [gaps[0].size])
        d = np.array([cv[t]@parts[t].reshape(gaps[t].shape)@co[t].T for t in (0, 1)])
        return gap*x + block(vind(d + d.transpose(0, 2, 1)))
    g = block(pert); x = 0*g; r = g.copy(); z = r/gap; p = z.copy()
    for _ in range(30):
        ap = apply_a(p); rz = r@z; step = rz/(p@ap)
        x += step*p; r -= step*ap
        if np.linalg.norm(r) < 1e-3*np.linalg.norm(g):
            return -2*g@x
        z = r/gap; p = z + (r@z/rz)*p
    raise AssertionError('response not converged')

# adiabatic-connection weight
lam = sp.symbols('lam')
weight = sp.integrate((1-lam)**3, (lam, 0, 1))
assert weight == sp.Rational(1, 4)
print('weight int (1-lam)^3 dlam =', weight)

# fractional electron on H
KAPPA, MU = 0.804, 0.06672455060314922*np.pi**2/3
def ex_pbe_radial(q):
    def f(r):
        n = 2*q*np.exp(-2*r)/np.pi
        s2 = (3*np.pi**2*n)**(-2/3)
        return -0.375*(3/np.pi)**(1/3)*n**(4/3)*(1+KAPPA-KAPPA/(1+MU*s2/KAPPA))*4*np.pi*r*r
    return quad(f, 0, 40, epsabs=1e-11, limit=200)[0]
def ex_libxc_radial(xc, q):
    x, w = np.polynomial.legendre.leggauss(300); r = 10*(x+1); w = 10*w*4*np.pi*r*r
    n = q*np.exp(-2*r)/np.pi
    ra = np.array([n, 0*n, 0*n, -2*n]) if xc == 'PBE,' else n
    return np.sum(w*n*dft.libxc.eval_xc(xc, np.array([ra, 0*ra]), spin=1, deriv=1)[0])
inner = lambda r: quad(lambda t: 4*t*t*np.exp(-2*t), 0, r)[0]
j_h = quad(lambda r: 4*r*np.exp(-2*r)*inner(r), 0, 40, limit=200)[0]
assert abs(j_h - 5/16) < 1e-8
ex_lsda = lambda q: -q**(4/3)*81/256*6**(1/3)*np.pi**(-2/3)
sie_q = lambda q: q*q*j_h + ex_pbe_radial(q)
print(f'J[H 1s] = {j_h:.5f} Ha')
for q in (0.25, 0.5, 0.75, 1.0):
    assert abs(ex_lsda(q) - ex_libxc_radial('LDA,', q)) < 1e-6
    assert abs(ex_pbe_radial(q) - ex_libxc_radial('PBE,', q)) < 1e-6
    assert q == 1 or sie_q(q) < q*sie_q(1) - 0.01
    print(f'q={q:.2f}: Ex_LSDA {ex_lsda(q):.5f}  Ex_PBE {ex_pbe_radial(q):.5f}  '
          f'S {sie_q(q):.5f}  S-qS(1) {sie_q(q)-q*sie_q(1):.5f} Ha')
sie_r = []
for r in (2.0, 3.5, 6.0, 12.0):
    s = System([-r/2, r/2], BIG, 2, charge=1)
    sie_r.append(s.orbital_sie(s.lowest_core()[1], 'PBE,'))
    print(f'H2+ R={r:.1f} bohr: S = {sie_r[-1]:.5f} Ha')
limit = 2*sie_q(0.5) + 1/48
assert np.all(np.diff(sie_r) < 0) and abs(sie_r[-1] - limit) < 2e-3  # finite Gaussian basis
print(f'2S(1/2) + 1/(4R) at R=12 bohr = {limit:.5f} Ha')

# geometries from FCI/def2-TZVP
chain = {'H3': lambda r: [-r, 0, r], 'H2': lambda r: [-r/2, r/2]}
bond, step = {}, 0.05
for name, guess in (('H3', 1.76), ('H2', 1.40)):
    systems = [System(chain[name](guess + k*step), SMALL) for k in (-1, 0, 1)]
    e = [s.fci_library() for s in systems]
    shift = parabola(e, step)[0]
    assert abs(shift) < step
    bond[name] = round(guess + shift, 3)
    if name == 'H3':
        assert abs(systems[1].fci_three() - e[1]) < 1e-6
print(f"bond lengths: H3 {bond['H3']:.3f} bohr, H2 {bond['H2']:.3f} bohr")

# scan in a, cc-pVTZ
avals = np.linspace(0, 1, 5); h = 0.25
sysm = {'H3': System(chain['H3'](bond['H3']), BIG, 2),
        'H2': System(chain['H2'](bond['H2']), BIG, 2), 'H': System([0], BIG, 2)}
E, X, MF = {}, {}, {}
five = lambda f: (f[0] - 8*f[1] + 8*f[3] - f[4])/(12*h)
for name, s in sysm.items():
    MF[name], dm = [], None
    for a in avals:
        MF[name].append(s.hybrid(float(a), dm)); dm = np.asarray(MF[name][-1].make_rdm1())
    dms = [np.asarray(m.make_rdm1()) for m in MF[name]]
    E[name] = np.array([m.e_tot for m in MF[name]])
    X[name] = np.array([s.x_by_spin(d) for d in dms])
    slope = X[name].sum(1); delta = E[name][-1] - E[name][0]
    assert abs(s.solver('PBE0').energy_tot(dms[1]) - E[name][1]) < 1e-6
    assert abs(five(E[name]) - slope[2]) < 3e-5
    assert abs(h/3*(slope@[1, 4, 2, 4, 1]) - delta) < 3e-5
    assert np.all(np.diff(slope) < 0)
    gap = E[name] - E[name][0] - avals*delta
    bound = np.minimum(avals*(slope[0]-delta), (1-avals)*(delta-slope[-1]))
    assert np.all(gap > -1e-7) and np.all(gap < bound + 1e-7)
    print(name, 'E(a) Ha:', ' '.join(f'{v:.6f}' for v in E[name]))
    print(name, 'X(a) Ha:', ' '.join(f'{v:.6f}' for v in slope))
    print(f"{name} a=1/2: chord gap {gap[2]:.6f}, bound {bound[2]:.6f}, "
          f"E'' differenced {five(slope):.6f} Ha")
    if name != 'H':
        curv = response_curvature(s, MF[name][2])
        assert abs(curv/five(slope) - 1) < 0.03 and abs(-curv/8/gap[2] - 1) < 0.15
        print(f"{name} a=1/2: E'' response {curv:.6f}, -E''/8 {-curv/8:.6f} Ha")
s3, d3 = sysm['H3'], np.asarray(MF['H3'][0].make_rdm1())
joint = MF['H3'][0]._numint.nr_uks(s3.mol, s3.grids, 'PBE,', d3)[1]
assert abs(joint - sum(s3.polarized_xc('PBE,', d) for d in d3)) < 1e-6

B = E['H3'] - E['H2'] - E['H']
dX = X['H3'] - X['H2'] - X['H']
rise = B[-1] - B[0]; dev = B - B[0] - avals*rise
assert np.all(dX.sum(1) > 0) and np.all(np.diff(B) > 0) and np.abs(dev).max() < 0.15*rise
for i, a in enumerate(avals):
    print(f"a={a:.2f}: B {B[i]:.6f} Ha = {B[i]*KCAL:.2f} kcal/mol; B' {dX[i].sum():.6f}; "
          f"B-chord {dev[i]:.6f} Ha")
print(f'B(1)-B(0) = {rise:.6f} Ha = {rise*KCAL:.2f} kcal/mol; '
      f'max deviation/rise = {np.abs(dev).max()/rise:.3f}')

# references
e_h = sysm['H'].lowest_core()[0]
e_fci = (s3.fci_three(), sysm['H2'].fci_library())
b_fci = e_fci[0] - e_fci[1] - e_h
uhf = []
for name in ('H3', 'H2'):
    m = scf.UHF(sysm[name].mol); m._eri = sysm[name].eri
    uhf.append(m.kernel(MF[name][-1].make_rdm1())); assert m.converged
b_uhf = uhf[0] - uhf[1] - e_h
assert B[0] < b_fci - 0.005 and b_uhf > b_fci + 0.005
print(f'FCI energies: H3 {e_fci[0]:.6f}, H2 {e_fci[1]:.6f}, H {e_h:.6f} Ha')
print(f'B(FCI) = {b_fci:.6f} Ha = {b_fci*KCAL:.2f} kcal/mol')
print(f'B(UHF) = {b_uhf:.6f} Ha = {b_uhf*KCAL:.2f} kcal/mol')
print(f'B(PBE)-B(FCI) = {B[0]-b_fci:.6f} Ha; B(1)-B(FCI) = {B[-1]-b_fci:.6f} Ha')
poly = np.poly1d(np.polyfit(avals, B - b_fci, 4))
a_star = brentq(poly, 0, 1) if B[-1] > b_fci else float('nan')
print(f'a with B(a) = B(FCI): {a_star:.3f}')

# spin channels, spread and self-interaction correction at a = 0
width, sie_beta, pz = {}, {}, {}
for name, s in sysm.items():
    m = MF[name][0]; ca, cb = m.mo_coeff
    pz[name] = s.orbital_sie(ca[:, 0], 'PBE,PBE')
    if name == 'H3':
        angles = np.arange(5)*np.pi/16
        trial = [s.orbital_sie(np.cos(t)*ca[:, 0] + np.sin(t)*ca[:, 1], 'PBE,PBE')
                 + s.orbital_sie(-np.sin(t)*ca[:, 0] + np.cos(t)*ca[:, 1], 'PBE,PBE')
                 for t in angles]
        pz[name] = max(trial)
        print('H3 alpha PZ term Ha, angle 0..45 deg:', ' '.join(f'{v:.5f}' for v in trial))
    if name != 'H':
        pz[name] += s.orbital_sie(cb[:, 0], 'PBE,PBE')
        sie_beta[name] = s.orbital_sie(cb[:, 0], 'PBE,')
        assert abs(sie_beta[name] + X[name][0, 1]) < 1e-7
        nb = s.grids.weights*s.rho(m.make_rdm1()[1])[0]; z = s.grids.coords[:, 2]
        width[name] = np.sqrt(nb@z**2 - (nb@z)**2)
        print(f'{name} beta: rms width along z {width[name]:.3f} bohr, S {sie_beta[name]:.6f} Ha')
    print(f'{name} a=0: X_alpha {X[name][0,0]:.6f}, X_beta {X[name][0,1]:.6f}, '
          f'PZ sum {pz[name]:.6f} Ha')
assert width['H3'] > width['H2'] and sie_beta['H3'] < sie_beta['H2']
print(f'a=0: dX_alpha {dX[0,0]:.6f}, dX_beta {dX[0,1]:.6f} Ha')
b_sic = B[0] - (pz['H3'] - pz['H2'] - pz['H'])
assert b_sic > B[0] and abs(b_sic - b_fci) < abs(B[0] - b_fci)
print(f'B(PBE + PZ correction) = {b_sic:.6f} Ha = {b_sic*KCAL:.2f} kcal/mol')

# geometry checks in def2-TZVP: symmetric relaxation
fit, centre, centre_dm = {}, {}, {}
for name in ('H3', 'H2'):
    systems = [System(chain[name](bond[name] + k*step), SMALL, 1) for k in (-1, 0, 1)]
    dm = None
    for a in (0, 1):
        e = []
        for k, s in enumerate(systems):
            m = s.hybrid(a, dm, True); dm = np.asarray(m.make_rdm1()); e.append(m.e_tot)
            if k == 1:
                centre[name, a], centre_dm[name, a] = m.e_tot, dm
        fit[name, a] = parabola(e, step)
for a in (0, 1):
    change = fit['H3', a][1] - fit['H2', a][1]
    assert abs(change) < 0.03*rise
    print(f"relaxed a={a}: H3 {bond['H3']+fit['H3',a][0]:.3f}, "
          f"H2 {bond['H2']+fit['H2',a][0]:.3f} bohr; dB {change:.6f} Ha")

# antisymmetric stretch at the fixed mean bond length
moved = System([-bond['H3'], 0.1, bond['H3']], SMALL, 1)
move_fci = moved.fci_library() - System(chain['H3'](bond['H3']), SMALL).fci_library()
move = [moved.hybrid(a, centre_dm['H3', a], True).e_tot - centre['H3', a] for a in (0, 1)]
print(f'd=0.1 bohr at fixed R: dE FCI {move_fci:.6f}, a=1 {move[1]:.6f}, PBE {move[0]:.6f} Ha')
assert move_fci < 0 and move[1] < 0 and move[0] > max(move_fci, move[1])

# PBE profile V(d) = min over R; the bond-order rule only supplies the starting R
r_pbe, v_sym = bond['H3'] + fit['H3', 0][0], centre['H3', 0] + fit['H3', 0][1]
profile, dm = [0.0], centre_dm['H3', 0]
for d in (0.1, 0.2, 0.3, 0.6):
    start = r_pbe + 0.5*np.log(np.cosh(d/0.5))
    e = []
    for k in (-1, 0, 1):
        r = start + k*step
        m = System([-r, d, r], SMALL, 1).hybrid(0, dm, True)
        dm = np.asarray(m.make_rdm1()); e.append(m.e_tot)
    shift, lowering = parabola(e, step)
    assert abs(shift) < 1.5*step
    profile.append(e[1] + lowering - v_sym)
    print(f'PBE profile d={d:.1f} bohr: R {start+shift:.3f} bohr, V(d)-V(0) {profile[-1]:.6f} Ha')
assert profile[-1] < 0 and max(profile) < 0.1*(b_fci - B[0])
print(f'highest PBE profile point above V(0): {max(profile):.6f} Ha')
print(f'1 Ha = {KCAL:.3f} kcal/mol')
print('tests ok')
```

Running it gives:

```
weight int (1-lam)^3 dlam = 1/4
J[H 1s] = 0.31250 Ha
q=0.25: Ex_LSDA -0.04221  Ex_PBE -0.05310  S -0.03357  S-qS(1) -0.03521 Ha
q=0.50: Ex_LSDA -0.10637  Ex_PBE -0.12700  S -0.04887  S-qS(1) -0.05215 Ha
q=0.75: Ex_LSDA -0.18265  Ex_PBE -0.21219  S -0.03641  S-qS(1) -0.04133 Ha
q=1.00: Ex_LSDA -0.26804  Ex_PBE -0.30594  S 0.00656  S-qS(1) 0.00000 Ha
H2+ R=2.0 bohr: S = 0.00170 Ha
H2+ R=3.5 bohr: S = -0.01811 Ha
H2+ R=6.0 bohr: S = -0.05134 Ha
H2+ R=12.0 bohr: S = -0.07681 Ha
2S(1/2) + 1/(4R) at R=12 bohr = -0.07691 Ha
bond lengths: H3 1.755 bohr, H2 1.405 bohr
H3 E(a) Ha: -1.659832 -1.660482 -1.661775 -1.663663 -1.666102
H3 X(a) Ha: -0.001243 -0.003919 -0.006393 -0.008683 -0.010803
H3 a=1/2: chord gap 0.001192, bound 0.002266, E'' differenced -0.009517 Ha
H3 a=1/2: E'' response -0.009517, -E''/8 0.001190 Ha
H2 E(a) Ha: -1.166114 -1.168480 -1.171065 -1.173857 -1.176845
H2 X(a) Ha: -0.009012 -0.009911 -0.010762 -0.011568 -0.012331
H2 a=1/2: chord gap 0.000414, bound 0.000800, E'' differenced -0.003312 Ha
H2 a=1/2: E'' response -0.003312, -E''/8 0.000414 Ha
H E(a) Ha: -0.499619 -0.501038 -0.502549 -0.504146 -0.505828
H X(a) Ha: -0.005490 -0.005861 -0.006218 -0.006562 -0.006893
H a=1/2: chord gap 0.000175, bound 0.000342, E'' differenced -0.001401 Ha
a=0.00: B 0.005901 Ha = 3.70 kcal/mol; B' 0.013258; B-chord 0.000000 Ha
a=0.25: B 0.009037 Ha = 5.67 kcal/mol; B' 0.011853; B-chord 0.000468 Ha
a=0.50: B 0.011839 Ha = 7.43 kcal/mol; B' 0.010586; B-chord 0.000603 Ha
a=0.75: B 0.014340 Ha = 9.00 kcal/mol; B' 0.009447; B-chord 0.000436 Ha
a=1.00: B 0.016572 Ha = 10.40 kcal/mol; B' 0.008421; B-chord 0.000000 Ha
B(1)-B(0) = 0.010671 Ha = 6.70 kcal/mol; max deviation/rise = 0.056
FCI energies: H3 -1.656308, H2 -1.172336, H -0.499810 Ha
B(FCI) = 0.015838 Ha = 9.94 kcal/mol
B(UHF) = 0.027968 Ha = 17.55 kcal/mol
B(PBE)-B(FCI) = -0.009938 Ha; B(1)-B(FCI) = 0.000733 Ha
a with B(a) = B(FCI): 0.915
H3 alpha PZ term Ha, angle 0..45 deg: -0.06366 -0.05480 -0.03444 -0.01576 -0.00818
H3 beta: rms width along z 1.303 bohr, S -0.002590 Ha
H3 a=0: X_alpha -0.003833, X_beta 0.002590, PZ sum -0.017069 Ha
H2 beta: rms width along z 1.033 bohr, S 0.004506 Ha
H2 a=0: X_alpha -0.004506, X_beta -0.004506, PZ sum -0.004105 Ha
H a=0: X_alpha -0.005490, X_beta 0.000000, PZ sum -0.000258 Ha
a=0: dX_alpha 0.006162, dX_beta 0.007096 Ha
B(PBE + PZ correction) = 0.018606 Ha = 11.68 kcal/mol
relaxed a=0: H3 1.773, H2 1.421 bohr; dB -0.000000 Ha
relaxed a=1: H3 1.733, H2 1.383 bohr; dB 0.000016 Ha
d=0.1 bohr at fixed R: dE FCI -0.000289, a=1 -0.000405, PBE 0.000066 Ha
PBE profile d=0.1 bohr: R 1.784 bohr, V(d)-V(0) -0.000010 Ha
PBE profile d=0.2 bohr: R 1.816 bohr, V(d)-V(0) -0.000089 Ha
PBE profile d=0.3 bohr: R 1.866 bohr, V(d)-V(0) -0.000289 Ha
PBE profile d=0.6 bohr: R 2.082 bohr, V(d)-V(0) -0.001788 Ha
highest PBE profile point above V(0): 0.000000 Ha
1 Ha = 627.509 kcal/mol
tests ok
```
